**Thin dielectric rod in a resonant cavity: frequency shift and loss**

For a rod of relative permittivity $\varepsilon'-j\varepsilon''$ spanning the cavity along the electric field, the first-order results are $(f-f_0)/f_0=-(\varepsilon'-1)F/2$ and $1/Q-1/Q_0=\varepsilon''F$. Here $f$ and $Q$ are the resonance frequency and unloaded quality factor, the subscript 0 marks the empty cavity, and $F$ is the integral of the squared empty-cavity field over the rod divided by that over the cavity. With lossy walls the loss law also requires $\varepsilon''\gg(\varepsilon'-1)/Q_0$, however thin the rod, because the rod changes the wall loss by an amount that also scales with $F$. The program asserts the underlying reciprocity identity for a thick lossy rod and compares the first-order law with complex roots of the matched-field equation. It also asserts the local field weighting by diagonalizing a rectangular cavity with an off-centre rod, the near-additivity of wall and rod losses for an acrylic-glass rod, and the disc integral used for an end gap. For a 1 mm acrylic-glass rod in a copper cavity of radius 40 mm, the law gives a shift of −5.32 MHz and the fuller model −5.35 MHz. The corresponding loaded-cavity quality factors are 9246 and 9214. The output also estimates the effects of a 0.1 mm end gap and a 1 mm displacement, and the frequency drift for a 1 K temperature change.

## Verification by program

```python
# Cavity perturbation by a thin dielectric rod parallel to the electric field.
# Result under test, for time factor exp(+j w t) and eps = eps1 - j*eps2:
#   (f - f0)/f0 = -(eps1 - 1)*F/2,     1/Q - 1/Q0 = eps2*F,
#   F = integral of E0^2 over the rod / integral of E0^2 over the cavity.
# With lossy walls the loss law also needs eps2 >> (eps1 - 1)/Q0.
# TM010 cylinder, rod on axis: F = (a/R)^2 / J1(chi)^2, J0(chi) = 0.
# R, h: cavity radius and height; a: rod radius; chi = k0*R.
# Complex frequency: w = 2*pi*f*(1 + j/(2Q)); x = w*R/c.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import j0, j1, jn_zeros, ellipk

mp.mp.dps = 25
chi = float(jn_zeros(0, 1)[0])
R, h, a = 40e-3, 30e-3, 1e-3          # m
eps1, tan_delta = 2.6, 0.006          # rough values for acrylic glass
eps2 = eps1 * tan_delta
eps = complex(eps1, -eps2)
sigma = 5.8e7                         # S/m, rough value for copper
expansion = 17e-6                     # 1/K, rough value for copper
gap, offset, drift = 0.1e-3, 1e-3, 1.0   # m, m, K


def filling(s):
    """Filling factor of a thin axial rod with s = a/R."""
    return s**2 / j1(chi)**2


def outer_amplitudes(x, s, e, m):
    """Match J0 in the rod to A*J0 + B*Y0 outside; radii in units of R."""
    q = x * mp.sqrt(m)
    z = q * s
    root = mp.sqrt(e)
    field = mp.besselj(0, root * z)
    slope = -root * mp.besselj(1, root * z)
    pre = mp.pi * z / 2
    A = pre * (-field * mp.bessely(1, z) - slope * mp.bessely(0, z))
    B = pre * (slope * mp.besselj(0, z) + field * mp.besselj(1, z))
    return A, B, q


def mode(s, e, walls):
    """Complex x of the TM010 mode; walls=True adds surface impedance.

    End plates raise the inductance of the radial line by the factor m;
    the side wall gives a mixed boundary condition. Both are first order
    in the skin depth.
    """
    e = mp.mpc(e)

    def residual(x):
        d = mp.mpf(0)
        if walls:
            omega = x * const.c / R
            d = mp.sqrt(2 / (omega * const.mu_0 * sigma)) / R
        m = 1 + mp.mpc(1, -1) * d * R / h
        A, B, q = outer_amplitudes(x, s, e, m)
        field = A * mp.besselj(0, q) + B * mp.bessely(0, q)
        slope = -q * (A * mp.besselj(1, q) + B * mp.bessely(1, q))
        return field + mp.mpc(1, -1) * d / (2 * m) * slope

    start = chi * (1 - (e - 1) * filling(s) / 2)
    return mp.findroot(residual, (start, start + mp.mpf('0.001')))


def freq_and_loss(x):
    x = complex(x)
    return x.real * const.c / (2 * np.pi * R), 2 * x.imag / x.real


# Test 1: normalisation integral and filling factor by quadrature
s = a / R
whole = quad(lambda r: r * j0(chi * r)**2, 0, 1)[0]
part = quad(lambda r: r * j0(chi * r)**2, 0, s)[0]
F = filling(s)
assert abs(whole / (j1(chi)**2 / 2) - 1) < 1e-10
assert abs(part / whole / F - 1) < 2e-3   # field varies by order (ka)^2

# Test 2: exact reciprocity identity for a thick, lossy rod
s_big, e_big = 0.2, mp.mpc(3, -0.5)
x_big = mode(s_big, e_big, False)
A, B, _ = outer_amplitudes(x_big, s_big, e_big, mp.mpf(1))
p = x_big * mp.sqrt(e_big)


def E_loaded(r):
    if r < s_big:
        return mp.besselj(0, p * r)
    return A * mp.besselj(0, x_big * r) + B * mp.bessely(0, x_big * r)


def dE_loaded(r):
    if r < s_big:
        return -p * mp.besselj(1, p * r)
    return -x_big * (A * mp.besselj(1, x_big * r)
                     + B * mp.bessely(1, x_big * r))


def overlap(r):
    return r * E_loaded(r) * mp.besselj(0, chi * r)


def energy_overlap(r):
    dE0 = -chi * mp.besselj(1, chi * r)
    return overlap(r) + r * dE_loaded(r) * dE0 / (x_big * chi)


num = mp.quad(overlap, [0, s_big])
den = mp.quad(energy_overlap, [0, s_big, 1])
lhs = complex(1 - chi / x_big)
rhs = complex(-(e_big - 1) * num / den)
identity_error = abs(lhs / rhs - 1)
assert identity_error < 1e-9

# Test 3: first-order law against exact roots as the rod is thinned


def law_errors(s_rod):
    x = complex(mode(s_rod, eps, False))
    shift = x.real / chi - 1
    loss = 2 * x.imag / x.real
    fill = filling(s_rod)
    return (shift / (-(eps1 - 1) * fill / 2) - 1, loss / (eps2 * fill) - 1)


err_thick = law_errors(s)
err_thin = law_errors(s / 10)
for thick, thin in zip(err_thick, err_thin):
    assert abs(thick) < 0.03
    assert abs(thin) < 0.05 * abs(thick)   # quadratic up to a logarithm

# Test 4: off-centre square rod in a rectangular cavity, sine basis


def box_errors(w, e=2.6 - 0.3j, n=20):
    sides, centre = (1.0, 0.7), (0.3, 0.25)
    idx = np.arange(1, n + 1)
    overlaps = []
    for L, c0 in zip(sides, centre):
        qm = np.pi * (idx[:, None] - idx[None, :]) / L
        qp = np.pi * (idx[:, None] + idx[None, :]) / L
        overlaps.append(w / L * (
            np.cos(qm * c0) * np.sinc(qm * w / (2 * np.pi))
            - np.cos(qp * c0) * np.sinc(qp * w / (2 * np.pi))))
    V = np.kron(overlaps[0], overlaps[1])
    k2 = ((np.pi * idx[:, None] / sides[0])**2
          + (np.pi * idx[None, :] / sides[1])**2).ravel()
    M = (np.eye(n * n) + (e - 1) * V) / np.sqrt(np.outer(k2, k2))
    vals = np.linalg.eigvals(M)
    top = vals[np.argmax(vals.real)]
    ratio = np.sqrt(1 / top / k2[0])
    E0sq = np.prod([np.sin(np.pi * c0 / L)**2
                    for L, c0 in zip(sides, centre)])
    fill = E0sq * w**2 / (sides[0] * sides[1] / 4)
    return (abs((ratio.real - 1) / (-(e.real - 1) * fill / 2) - 1),
            abs(2 * ratio.imag / ratio.real / (-e.imag * fill) - 1),
            abs((ratio - 1) / (-(e - 1) * fill / 2) - 1))


box_wide, box_narrow = box_errors(0.04), box_errors(0.01)
assert box_narrow[0] < 0.01 and box_narrow[1] < 0.01
assert box_narrow[2] < 0.25 * box_wide[2]   # faster than linear in width

# Test 5: copper walls, near-additivity of losses for this rod, empty-cavity Q
f_ideal = chi * const.c / (2 * np.pi * R)
skin = np.sqrt(2 / (2 * np.pi * f_ideal * const.mu_0 * sigma))
Q0_formula = R / (skin * (1 + R / h))
f0, invQ0 = freq_and_loss(mode(s, 1, True))
f1, invQ1 = freq_and_loss(mode(s, eps, True))
f_rod, invQ_rod = freq_and_loss(mode(s, eps, False))
assert abs(invQ0 * Q0_formula - 1) < 1e-3   # corrections of order skin/h
df_law = -f0 * (eps1 - 1) * F / 2
dinvQ_law = eps2 * F
df_full, dinvQ_full = f1 - f0, invQ1 - invQ0
Q_law = 1 / (invQ0 + dinvQ_law)
wall_change = dinvQ_full - invQ_rod
assert abs(df_full / df_law - 1) < 0.02
assert abs(dinvQ_full / dinvQ_law - 1) < 0.03
assert abs(wall_change / invQ_rod) < 0.02
eps1_found = 1 - 2 * df_full / (f0 * F)
eps2_found = dinvQ_full / F

# Test 6: end-gap depolarisation from a charged disc and its image
t = gap / a
disc = quad(lambda x: j1(x)**2 * (1 - np.exp(-2 * x * t)) / x**2,
            0, 200, limit=800)[0]
nodes, weights = np.polynomial.legendre.leggauss(200)
u, wt = (nodes + 1) / 2, weights / 2
d2 = (u[:, None] + u[None, :])**2 + (2 * t)**2
kernel = ellipk(4 * np.outer(u, u) / d2) / np.sqrt(d2)
image = 2 / np.pi * (wt * u) @ kernel @ (wt * u)
assert abs(disc / (4 / (3 * np.pi) - image) - 1) < 1e-3
N_gap = a / h * disc
gap_shift = (eps1 - 1) * N_gap + gap / h
gap_loss = 2 * (eps1 - 1) * N_gap + gap / h
offset_loss = 1 - j0(chi * offset / R)**2
drift_shift = -f0 * expansion * drift

print(f"cavity radius R = {R*1e3:.1f} mm")
print(f"cavity height h = {h*1e3:.1f} mm")
print(f"rod radius a = {a*1e3:.2f} mm")
print(f"rod permittivity, real part = {eps1:.2f}")
print(f"rod loss tangent = {tan_delta:.4f}")
print(f"rod permittivity, loss part = {eps2:.4f}")
print(f"wall conductivity = {sigma:.2e} S/m")
print(f"first zero of J0, chi = {chi:.5f}")
print(f"J1(chi) = {j1(chi):.5f}")
print(f"1/J1(chi)^2 = {1/j1(chi)**2:.4f}")
print(f"1/(2 J1(chi)^2) = {0.5/j1(chi)**2:.4f}")
print(f"volume ratio (a/R)^2 = {s**2:.4e}")
print(f"filling factor F = {F:.4e}")
print(f"k0*a = {chi*s:.4f}")
print(f"skin depth = {skin*1e6:.3f} um")
print(f"empty frequency, ideal walls = {f_ideal/1e9:.5f} GHz")
print(f"empty frequency f0, copper walls = {f0/1e9:.5f} GHz")
print(f"empty Q0, wall formula = {Q0_formula:.0f}")
print(f"empty Q0, impedance model = {1/invQ0:.0f}")
print(f"empty linewidth f0/Q0 = {f0*invQ0/1e6:.4f} MHz")
print(f"frequency shift, first-order law = {df_law/1e6:.4f} MHz")
print(f"relative shift, first-order law = {df_law/f0:.4e}")
print(f"frequency shift, full model = {df_full/1e6:.4f} MHz")
print(f"shift in empty linewidths = {abs(df_law)/(f0*invQ0):.1f}")
print(f"1/Q0 = {invQ0:.4e}")
print(f"change of 1/Q, first-order law = {dinvQ_law:.4e}")
print(f"change of 1/Q, full model = {dinvQ_full:.4e}")
print(f"loaded-cavity Q, first-order law = {Q_law:.0f}")
print(f"loaded-cavity Q, full model = {1/invQ1:.0f}")
print(f"recovered real permittivity = {eps1_found:.4f}")
print(f"recovered loss part = {eps2_found:.5f}")
print(f"thin-rod error, ideal walls, shift, a: {100*err_thick[0]:.3f} %")
print(f"thin-rod error, ideal walls, loss, a: {100*err_thick[1]:.3f} %")
print(f"thin-rod error, ideal walls, shift, a/10: {100*err_thin[0]:.4f} %")
print(f"thin-rod error, ideal walls, loss, a/10: {100*err_thin[1]:.4f} %")
print(f"wall-loss change / rod loss = {100*wall_change/invQ_rod:.3f} %")
print(f"end gap g = {gap*1e3:.2f} mm")
print(f"gap depolarisation factor N = {N_gap:.3e}")
print(f"narrow-gap limit g/h = {gap/h:.3e}")
print(f"gap lowers |shift| by about {100*gap_shift:.2f} %")
print(f"gap lowers rod loss by about {100*gap_loss:.2f} %")
print(f"displacement from axis = {offset*1e3:.1f} mm")
print(f"displacement lowers F by {100*offset_loss:.3f} %")
print(f"copper expansion coefficient = {expansion*1e6:.0f} ppm/K")
print(f"frequency drift for {drift:.0f} K = {drift_shift/1e3:.1f} kHz")
print(f"drift / rod shift = {100*abs(drift_shift/df_law):.2f} %")
print(f"identity test, thick rod, relative error = {identity_error:.1e}")
print(f"box test, narrow rod, shift error = {100*box_narrow[0]:.3f} %")
print(f"box test, narrow rod, loss error = {100*box_narrow[1]:.3f} %")
print("ALL CHECKS PASSED")
```

It prints:

```
cavity radius R = 40.0 mm
cavity height h = 30.0 mm
rod radius a = 1.00 mm
rod permittivity, real part = 2.60
rod loss tangent = 0.0060
rod permittivity, loss part = 0.0156
wall conductivity = 5.80e+07 S/m
first zero of J0, chi = 2.40483
J1(chi) = 0.51915
1/J1(chi)^2 = 3.7104
1/(2 J1(chi)^2) = 1.8552
volume ratio (a/R)^2 = 6.2500e-04
filling factor F = 2.3190e-03
k0*a = 0.0601
skin depth = 1.234 um
empty frequency, ideal walls = 2.86856 GHz
empty frequency f0, copper walls = 2.86846 GHz
empty Q0, wall formula = 13893
empty Q0, impedance model = 13894
empty linewidth f0/Q0 = 0.2065 MHz
frequency shift, first-order law = -5.3215 MHz
relative shift, first-order law = -1.8552e-03
frequency shift, full model = -5.3456 MHz
shift in empty linewidths = 25.8
1/Q0 = 7.1975e-05
change of 1/Q, first-order law = 3.6176e-05
change of 1/Q, full model = 3.6556e-05
loaded-cavity Q, first-order law = 9246
loaded-cavity Q, full model = 9214
recovered real permittivity = 2.6072
recovered loss part = 0.01576
thin-rod error, ideal walls, shift, a: 0.453 %
thin-rod error, ideal walls, loss, a: 1.186 %
thin-rod error, ideal walls, shift, a/10: 0.0112 %
thin-rod error, ideal walls, loss, a/10: 0.0252 %
wall-loss change / rod loss = -0.134 %
end gap g = 0.10 mm
gap depolarisation factor N = 2.655e-03
narrow-gap limit g/h = 3.333e-03
gap lowers |shift| by about 0.76 %
gap lowers rod loss by about 1.18 %
displacement from axis = 1.0 mm
displacement lowers F by 0.181 %
copper expansion coefficient = 17 ppm/K
frequency drift for 1 K = -48.8 kHz
drift / rod shift = 0.92 %
identity test, thick rod, relative error = 1.0e-15
box test, narrow rod, shift error = 0.190 %
box test, narrow rod, loss error = 0.437 %
ALL CHECKS PASSED
```
